PROBLEM

Lecturer: One excess electron sits in the conduction band of a model polar gate oxide, described by the Fröhlich model. The band is parabolic with mass m, and one longitudinal optical phonon branch has the same frequency ω at every wavevector q. The assumed data are a phonon energy ħω = 50 meV and a band mass m of 0.5 free-electron masses. The coupling constant is α = 1, 5 and 10 in turn. The temperature is zero.

The Hamiltonian for the electron at r is

H = −ħ²∇²/2m + ∑_q ħω a†_q a_q + φ(r)
φ(r) = ∑_q g_q (a_q + a†_−q) exp(iq·r)
g_q² = 4πα (ħω)² ℓ / (V q²), with ℓ = √(ħ/2mω).

Here g_q is real, positive and even in q. The crystal has N cells, volume V and periodic boundaries; q = 0 is left out of the sum. Energies count from the band edge with the lattice undistorted, and the zero-point energy is dropped. I write ∑ for a sum and Σ for a self-energy.

(a) Derive the self-energy Σ_P caused by a nonzero mean displacement, and place it beside the Fan-Migdal and Debye-Waller terms.
(b) Show which eigenproblem follows from Σ_P alone.
(c) Show what remains for a Bloch state.
(d) For each α, find the energy with Σ_P alone, using a Gaussian electron, and compare it with the Fan-Migdal energy of the Bloch state at the band edge.


SOLUTION

(a) Where the extra term comes from

Student: I know the phonon self-energy as a Fan-Migdal loop plus a Debye-Waller term. Why should there be a third?

Lecturer: Start one step before the loop. Let ψ̂ be the electron field operator and define G(1,2) = −(i/ħ)⟨T ψ̂(1)ψ̂†(2)⟩, where 1 stands for r₁, t₁. The Coulomb part of Hedin's equations is taken as already contained in m and g_q. The Heisenberg equation for ψ̂ then gives

(iħ ∂/∂t₁ + ħ²∇₁²/2m) G(1,2) = δ(1,2) − (i/ħ)⟨T φ(1)ψ̂(1)ψ̂†(2)⟩.

Now write φ = ⟨φ⟩ + δφ. What does the first part do?

Student: It is a number, so it comes out of the average and leaves ⟨φ(1)⟩G(1,2). That looks like an ordinary potential.

Lecturer: It is one, and in the Dyson equation it stands as the self-energy

Σ_P(1,2) = ⟨φ(r₁)⟩ δ(1,2).

It is static and local. The part with δφ gives, at lowest order in the phonon correlation function, the Fan-Migdal term

Σ_FM(1,2) = ⟨T δφ(1)δφ(2)⟩ G(1,2).

A Debye-Waller term comes from a coupling of second order in the displacements, averaged over their fluctuations. This Hamiltonian is linear in the displacements, so Σ_DW = 0 here.

Student: You can't just pick ⟨φ⟩, though.

Lecturer: No. In a stationary state the mean force on every phonon coordinate is zero. The commutator of a_q with H supplies this condition:

iħ d⟨a_q⟩/dt = ħω⟨a_q⟩ + g_q n_q = 0,

where n(r) is the electron density and n_q = ∫ n(r) exp(−iq·r) d³r. I define B_q = −⟨a_q⟩. Then

B_q = g_q n_q / ħω.

Student: And the creation operator gives the same again?

Lecturer: Yes. The density is real, so n_q is the complex conjugate of n_−q, and ⟨a†_−q⟩ = −B_q as well. The two contributions add:

Σ_P(r) = −2 ∑_q g_q B_q exp(iq·r).

This is linear in B_q. Next insert B_q and let V grow, so that the sum becomes an integral. The omitted point q = 0 costs nothing in this limit, because the factor 1/q² is cancelled by the volume element q² dq. Since 4π/q² is the Fourier transform of 1/r,

Σ_P(r) = −2α ħω ℓ ∫ n(r′)/|r − r′| d³r′.

The integral has the unit 1/length, ℓ is a length, and the result is an energy.

Student: I object. H is invariant under translations. How can ⟨φ⟩ have a hollow at one place?

Lecturer: Because the state chosen here is not invariant. A localised solution can be shifted to any other place at the same energy. In a state of definite total momentum the density is uniform and B_q = 0 for q ≠ 0. Choosing B_q ≠ 0 means looking for a solution with broken translation symmetry.


(b) The eigenproblem

Student: Suppose I keep Σ_P and drop Σ_FM. What is left of the Dyson equation?

Lecturer: A static one-particle operator. The poles of G are its eigenvalues ε:

[−ħ²∇²/2m + Σ_P(r)] ψ(r) = ε ψ(r), with n = |ψ|².

Expand ψ = V^(−1/2) ∑_k A_k exp(ik·r). The pair of equations becomes

(ħ²k²/2m) A_k − 2 ∑_q g_q B_q A_(k−q) = ε A_k
B_q = (g_q/ħω) ∑_k A*_k A_(k+q).

These are the polaron equations for this model. With Bloch states for the plane waves, first-principles bands for ħ²k²/2m, and coupling matrix elements summed over bands and branches for g_q, the same two steps give the ab initio polaron eigenproblem. The premises are linear coupling and harmonic phonons.

Student: But the electron is being attracted by its own density. Isn't that a self-interaction error?

Lecturer: Test it on H itself. Take the product of ψ and a lattice state in which every mode is displaced by −B_q. Define

T = (ħ²/2m) ∫ |∇ψ|² d³r
U = ∑_q ħω |B_q|² = α ħω ℓ ∫∫ n(r)n(r′)/|r − r′| d³r d³r′.

The mean of φ is −2U, and the lattice distortion costs +U. So

E = ⟨H⟩ = T − 2U + U = T − U.

This is an expectation value of H, so by the Ritz principle it lies at or above the ground-state energy. Minimising it over normalised ψ gives the eigenproblem above, with its factor 2. The attraction is the lattice responding to the electron.

Student: Then is ε the polaron energy or is E?

Lecturer: E is the total energy. The eigenvalue ε = T − 2U leaves out the lattice cost U, so it is the energy difference between having the electron and not having it while the lattice stays distorted.


(c) The Bloch state

Student: Now put the electron in a Bloch state. Does Σ_P merely become small?

Lecturer: For q ≠ 0 in the first Brillouin zone, B_q is zero. The density has the lattice periodicity, so n_q = 0 at those wavevectors. In our model the Bloch state is a plane wave, its density is 1/V, and Σ_P = 0 because q = 0 is left out.

Student: Then where does the number of cells come in?

Lecturer: In a coupling that stays finite at q = 0. Suppose g_0² = C/V with C fixed. Since n_0 = 1, the remaining term is −2C/(ħωV), and it falls as 1/N. In both cases the Fan-Migdal and Debye-Waller terms survive as N grows, which is Allen-Heine-Cardona theory. Here Σ_DW = 0, and the phonon energy is kept in the Fan-Migdal denominator.

For the electron at k = 0, use the free phonon correlation function and the free G. Emission of one phonon leads to the energy ħω + ħ²q²/2m. Evaluated at the band edge,

Σ_FM = −∑_q g_q² / (ħω + ħ²q²/2m).

Because ħ²/2m = ħω ℓ²,

Σ_FM = −(2α ħω/π) ∫₀^∞ ℓ dq/(1 + ℓ²q²) = −α ħω.

So E_FM = −α ħω.


(d) Numbers for the localised electron

Student: Solving a nonlinear equation three times sounds like work.

Lecturer: A Gaussian turns it into one parabola. Take ψ = (πs²)^(−3/4) exp(−r²/2s²). The two integrals are

∫ |∇ψ|² d³r = 3/(2s²)
∫∫ n n′/|r − r′| d³r d³r′ = √(2/π)/s.

With x = ℓ/s,

E/ħω = (3/2)x² − α√(2/π) x.

Setting the derivative to zero gives x = α√(2/π)/3, hence

s = 3√(π/2) ℓ/α
E_P = −α² ħω/(3π)
ε = T − 2U = −α² ħω/π.

The mean number of phonons in the displaced lattice is U/ħω = 2α²/(3π).

From the data, ℓ = 12.3 Å. The results are:

α = 1
  width s = 46.4 Å; phonons 0.212
  E_P = −5.31 meV; ε = −15.9 meV
  E_FM = −50.0 meV

α = 5
  width s = 9.28 Å; phonons 5.31
  E_P = −133 meV; ε = −398 meV
  E_FM = −250 meV

α = 10
  width s = 4.64 Å; phonons 21.2
  E_P = −531 meV; ε = −1590 meV
  E_FM = −500 meV

Student: Look at α = 5. The eigenvalue ε is below E_FM, so the localised electron wins.

Lecturer: You compared a total energy with an energy that lacks the lattice cost. Add U = 265 meV to ε and you are back at E_P = −133 meV, which is above E_FM.

Student: Fine, but a Gaussian isn't an eigenfunction of your operator. Why should I trust ε?

Lecturer: Hold Σ_P fixed at the potential of the Gaussian density and diagonalise. Measure r and s in units of ℓ/α and energies in units of α²ħω. Then α drops out, and u = rψ obeys

−u″ − 2 [erf(r/s)/r] u = ε u, with s = 3√(π/2).

On a radial grid of spacing 0.16, out to r = 24.0, the lowest eigenvalue is −0.321. The Gaussian estimate is −1/π = −0.318. They agree within 2 percent.

Student: That still doesn't settle the ranking. At α = 5 a cleverer ψ might pull the energy below E_FM.

Lecturer: Then we need a bound from below for every ψ. Use the hydrogen problem: the operator −∇² − Z/ρ has the lowest eigenvalue −Z²/4. For a normalised function with ∫|∇f|² = κ², this means

⟨1/ρ⟩ ≤ κ²/Z + Z/4.

The choice Z = 2κ gives ⟨1/ρ⟩ ≤ κ.

Student: But U contains two positions, r and r′.

Lecturer: So apply it to the product ψ(r)ψ(r′) in the relative coordinate ρ = r − r′, with the centre R = (r + r′)/2 as a spectator. The relative gradient is half the difference of the two single gradients. Let t² = ∫|∇ψ|² d³r. Squaring gives

κ² = t²/2 − |⟨p⟩|²/(2ħ²) ≤ t²/2,

where ⟨p⟩ is the mean momentum in ψ. Therefore ⟨1/|r − r′|⟩ ≤ t/√2, and

E/ħω ≥ ℓ²t² − αℓt/√2 ≥ −α²/8.

The last step is the minimum over t. The lowest energy E₀ with Σ_P alone thus lies in the interval

−α²ħω/8 ≤ E₀ ≤ −α²ħω/(3π).

Student: At α = 5 the floor is −156 meV, still above E_FM = −250 meV. So no choice of ψ can reverse it.

Lecturer: And at α = 1 the floor is −6.25 meV, again above E_FM. At α = 10 the Gaussian itself is already below E_FM, and a better ψ can only lower it further. Comparing −αħω with the two ends of the interval gives the general statement: for α < 8 the Bloch state with Σ_FM has the lower energy, and for α > 3π = 9.42 the localised state with Σ_P has it. The crossing lies between these values.

Student: Can the eigenvalue be bracketed too?

Lecturer: Yes. Lieb's theorem guarantees that a minimising ψ exists for this functional. Stretch it as λ^(3/2)ψ(λr). Its energy is λ²T − λU, which must be stationary at λ = 1, so U = 2T. Then E₀ = −T and ε₀ = T − 2U = 3E₀. The eigenvalue lies between −3α²ħω/8 and −α²ħω/π. At α = 10 this is between −1880 and −1590 meV.

Student: So at α = 5 there is no localised polaron?

Lecturer: That does not follow. With Σ_P alone, a localised solution exists at every α > 0, since E₀ is negative. We have compared two truncations of one Dyson equation: Σ_P without Σ_FM for the localised state, and Σ_FM with Σ_P = 0 for the Bloch state. The equation with both terms needs Σ_FM built from the G of the localised state, and we have not evaluated that.

Student: Then let me state the answer. The force balance fixes B_q = g_q n_q/ħω. The mean displacement gives Σ_P = −2∑_q g_q B_q exp(iq·r), beside Σ_FM and Σ_DW. Alone it gives the polaron eigenproblem, and for a Bloch state it drops out. In total energy, Σ_FM on the Bloch state gives the lower value at α = 1 and 5, and Σ_P on the localised state gives it at α = 10.

Lecturer: With E_P = −531 meV against E_FM = −500 meV in that last case.